# Two-level Bethe–Salpeter singlet energy and the Tamm–Dancoff error for defects: a program that tests the result

```python
"""Two-level Bethe-Salpeter (BSE) singlet energy and Tamm-Dancoff (TDA) error.

Result under test, for an occupied orbital v and an empty orbital c:
    A = D + 2K - Wd,  B = 2K - Wx,  Omega = sqrt(A^2 - B^2),
    TDA energy = A,  TDA error = A - Omega = B^2/(A + Omega) ~ B^2/(2A).
D  : quasiparticle gap            K  : exchange integral (vc|u|vc)
Wd : direct integral (vv|W|cc)    Wx : integral (vc|W|vc)
u is the exchange interaction, host-screened when host transitions are folded in.
TDA here drops only the de-excitation of the defect transition; the folded host
response is kept in full. A TDA over all transitions also drops the host
de-excitations, screens exchange less, and can have a much larger error.
Orbitals: s and p_z Gaussians exp(-alpha r^2). Energies in eV.
W(r) = [1/eps + (1 - 1/eps) erfc(mu r)]/r in atomic units.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import brentq
from pyscf import gto

HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR_NM = physical_constants["Bohr radius"][0] * 1e9
KB = physical_constants["Boltzmann constant in eV/K"][0]

# Rough round parameters in the regime of a deep defect in SiC
gap, radius_nm, eps, mu_per_nm = 2.0, 0.20, 6.6, 13.0
host_mode, huang_rhys, phonon, temperature = 22.0, 3.0, 0.04, 300.0
mu = mu_per_nm * BOHR_NM


def gaussian_integrals(alpha, beta):
    """(vv|cc), (vc|vc), (vv|vv), (cc|cc) for the weight exp(-q^2/4beta)."""
    x = beta / alpha
    return 2 * np.sqrt(beta / np.pi) * HARTREE * np.array(
        [1 - x / 6, x / 6, 1.0, 1 - x / 3 + 3 * x**2 / 20])


def bare_and_screened(r_nm):
    alpha = 0.75 / (r_nm / BOHR_NM)**2
    beta = alpha * mu**2 / (alpha + mu**2)
    bare = gaussian_integrals(alpha, alpha)
    return alpha, bare, bare - (1 - 1 / eps) * gaussian_integrals(alpha, beta)


def bse(D, K, Wd, Wx):
    A, B = D + 2 * K - Wd, 2 * K - Wx
    return A, B, np.sqrt(A**2 - B**2)


alpha, bare, scr = bare_and_screened(radius_nm)
Wd, K, Jvv, Jcc = scr
Wx = K
A, B, omega = bse(gap, K, Wd, Wx)
error, leading = A - omega, B**2 / (2 * A)

# Integrals from an independent library; the atom only marks the centre
mol = gto.M(atom="H 0 0 0", spin=1, verbose=0,
            basis={"H": [[0, [alpha, 1.0]], [1, [alpha, 1.0]]]})
pick = np.ix_([0, 3], [0, 3], [0, 3], [0, 3])
v_tensor = mol.intor("int2e").reshape(4, 4, 4, 4)[pick] * HARTREE
with mol.with_range_coulomb(mu):
    long_range = mol.intor("int2e").reshape(4, 4, 4, 4)[pick] * HARTREE
w_tensor = v_tensor - (1 - 1 / eps) * long_range
for tensor, formula in ((v_tensor, bare), (w_tensor, scr)):
    library = [tensor[0, 0, 1, 1], tensor[0, 1, 0, 1],
               tensor[0, 0, 0, 0], tensor[1, 1, 1, 1]]
    assert np.allclose(library, formula, atol=1e-7)


# Frequency of small oscillations of the density matrix, i dP/dt = [F(P), P]
def oscillation_energy(D, u_int, w_int):
    P0 = np.diag([1.0, 0.0]).astype(complex)
    basis = [np.diag([1, 0]), np.diag([0, 1]),
             np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]])]

    def velocity(P):
        dP = P - P0
        F = (np.diag([0.0, D]) + 2 * np.einsum("pqrs,sr->pq", u_int, dP)
             - np.einsum("prsq,rs->pq", w_int, dP))
        R = -1j * (F @ P - P @ F)
        return np.array([R[0, 0].real, R[1, 1].real, R[1, 0].real, R[1, 0].imag])

    h = 1e-3
    jac = np.array([(velocity(P0 + h * b) - velocity(P0 - h * b)) / (2 * h)
                    for b in basis]).T
    return np.max(np.linalg.eigvals(jac).imag)


A_bare, B_bare, omega_bare = bse(gap, bare[1], Wd, Wx)
assert abs(oscillation_energy(gap, w_tensor, w_tensor) - omega) < 1e-6
assert abs(oscillation_energy(gap, v_tensor, w_tensor) - omega_bare) < 1e-6

# Spin factors: all four spin-orbital transitions, with their de-excitations
spins = [(i, a) for i in (0, 1) for a in (0, 1)]


def spin_energies(Kx):
    RA, RB = np.zeros((4, 4)), np.zeros((4, 4))
    for m, (i, a) in enumerate(spins):
        for n, (j, b) in enumerate(spins):
            ring = Kx * (i == a) * (j == b)
            RA[m, n] = gap * (m == n) + ring - Wd * (i == j) * (a == b)
            RB[m, n] = ring - Wx * (i == b) * (a == j)
    values = np.linalg.eigvals(np.block([[RA, RB], [-RB, -RA]]))
    assert np.max(np.abs(values.imag)) < 1e-6
    return np.sort(values.real)[4:]


triplet = bse(gap, 0.0, Wd, Wx)[2]
assert np.allclose(spin_energies(K), [triplet] * 3 + [omega], atol=1e-6)
assert np.allclose(spin_energies(bare[1]), [triplet] * 3 + [omega_bare], atol=1e-6)

# Leading error law: relative remainder must be B^2/(4A^2) as B shrinks
for factor in (0.5, 0.25):
    b = factor * B
    root = np.max(np.linalg.eigvals(np.array([[A, b], [-b, -A]])).real)
    remainder = (A - root) / (b**2 / (2 * A)) - 1
    assert abs(remainder / (b**2 / (4 * A**2)) - 1) < 0.05

# Host folding: many transitions versus one transition with screened exchange
rng = np.random.default_rng(4)
mix = rng.normal(size=(7, 7))
coulomb = mix @ mix.T / 7
host = np.linspace(15.0, 25.0, 6)
minus, plus_no_exchange = gap - Wd + Wx, gap - Wd - Wx


def lowest_root(a_minus_b, a_plus_b):
    root = np.sqrt(a_minus_b)
    return np.sqrt(np.linalg.eigvalsh(root[:, None] * a_plus_b * root)[0])


def folding_error(s):
    scale = np.array([1.0] + [np.sqrt(s)] * 6)
    v = coulomb * np.outer(scale, scale)
    v[1:, 1:] = coulomb[1:, 1:] * s
    full = lowest_root(np.r_[minus, s * host],
                       np.diag(np.r_[plus_no_exchange, s * host]) + 4 * v)
    chi = np.diag(np.r_[0.0, -4 / (s * host)])
    K_fold = np.linalg.solve(np.eye(7) - v @ chi, v)[0, 0]
    return abs(full - bse(gap, K_fold, Wd, Wx)[2])


fold_ratio = folding_error(4.0) / folding_error(8.0)
assert folding_error(8.0) < 0.01 and 3.5 < fold_ratio < 4.5

# Frequency dependence of host screening in the exchange term: one host mode
K_pol = bare[1] - K
g = np.sqrt(K_pol * host_mode / 4)
omega_dynamic = lowest_root(
    np.array([minus, host_mode]),
    np.array([[plus_no_exchange + 4 * bare[1], 4 * g], [4 * g, host_mode]]))
exchange_shift = omega_dynamic - omega
estimate = -minus * 4 * K_pol * (omega / host_mode)**2 / (2 * omega)
assert abs(exchange_shift / estimate - 1) < 0.1

# Boson model: electron and hole coupled to one mode, state-diagonal coupling
n_max = 60
lower = np.diag(np.sqrt(np.arange(1, n_max)), 1)
position, number = lower + lower.T, np.diag(np.arange(n_max))


def boson_ground(w, coupling):
    return np.linalg.eigvalsh(w * number + coupling * position)[0]


pol_direct = bare[0] - Wd
g0 = np.sqrt(pol_direct * host_mode / 2)
g_c, g_v = 1.2 * g0, g0 / 1.2
boson_repulsion = (boson_ground(host_mode, g_c - g_v)
                   - boson_ground(host_mode, g_c) - boson_ground(host_mode, g_v))
assert abs(boson_repulsion - pol_direct) < 1e-6
ladder = -pol_direct * (gap - omega) / (host_mode + gap - omega)

# Screening of Wx by the defect's own transition, from a self-consistent field
Wx_self = K / (1 + 4 * K / gap)
probe, field = 1e-4, 0.0
for _ in range(300):
    vec = np.linalg.eigh(np.array([[0.0, field], [field, gap]]))[1][:, 0]
    field = probe * K + 4 * K * vec[0] * vec[1]
assert abs(field / probe - Wx_self) < 1e-5
A_self, B_self, omega_self = bse(gap, K, Wd, Wx_self)

# Exact diagonalization: two orbitals in Fock space, modes v-up v-dn c-up c-dn
sz, low, one = np.diag([1.0, -1.0]), np.array([[0.0, 1.0], [0.0, 0.0]]), np.eye(2)
ann = []
for m in range(4):
    op = np.eye(1)
    for k in range(4):
        op = np.kron(op, sz if k < m else low if k == m else one)
    ann.append(op)
cre = [a.T for a in ann]
interaction = np.zeros((16, 16))
for p, q, r, s in np.ndindex(2, 2, 2, 2):
    for x in (0, 1):
        for y in (0, 1):
            interaction += 0.5 * w_tensor[p, q, r, s] * (
                cre[2*p+x] @ cre[2*r+y] @ ann[2*s+y] @ ann[2*q+x])
n_v = cre[0] @ ann[0] + cre[1] @ ann[1]
n_c = cre[2] @ ann[2] + cre[3] @ ann[3]
hop = cre[2] @ ann[0] + cre[3] @ ann[1]
dipole = hop + hop.T
count = np.rint(np.diag(n_v + n_c)).astype(int)


def exact_gap_and_excitation(mean_field_gap):
    H = interaction - Jvv * n_v + (mean_field_gap - 2 * Wd + K) * n_c
    sector = {n: np.where(count == n)[0] for n in (1, 2, 3)}
    E = {n: np.linalg.eigh(H[np.ix_(i, i)]) for n, i in sector.items()}
    energies, states = E[2]
    d = states.T @ dipole[np.ix_(sector[2], sector[2])] @ states[:, 0]
    bright = np.argmax(np.abs(d))
    qp_gap = E[3][0][0] + E[1][0][0] - 2 * energies[0]
    return qp_gap, energies[bright] - energies[0]


mf_gap = brentq(lambda x: exact_gap_and_excitation(x)[0] - gap, gap - 0.5, gap)
omega_exact = exact_gap_and_excitation(mf_gap)[1]
double = 2 * mf_gap + Jvv + Jcc - 4 * Wd + 2 * K
correlation = (np.sqrt(double**2 + 4 * K**2) - double) / 2
assert abs(A - omega_exact - correlation) < 1e-6
assert abs(omega - omega_exact) < abs(A - omega_exact)

# Lattice: relaxation energy and thermal width of the vertical transition
relaxation = huang_rhys * phonon
assert abs(boson_ground(phonon, np.sqrt(huang_rhys) * phonon) + relaxation) < 1e-8
sigma = phonon * np.sqrt(huang_rhys / np.tanh(phonon / (2 * KB * temperature)))
weights = np.exp(-phonon * np.arange(n_max) / (KB * temperature))
weights /= weights.sum()
gap_operator = np.sqrt(huang_rhys) * phonon * position
variance = np.sum(weights * np.diag(gap_operator @ gap_operator))
assert abs(np.sqrt(variance) - sigma) < 1e-8
fwhm = 2 * np.sqrt(2 * np.log(2)) * sigma


def show(label, value, unit="eV", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print("INPUTS (rough, SiC-like)")
show("quasiparticle gap D", gap, digits=2)
show("rms radius of s orbital", radius_nm, "nm", 2)
show("electronic dielectric constant", eps, "", 1)
show("screening parameter mu", mu_per_nm, "nm^-1", 1)
show("host plasmon energy", host_mode, digits=1)
print("INTEGRALS")
show("Gaussian exponent alpha", alpha, "bohr^-2", 5)
show("bare direct (vv|cc)", bare[0])
show("bare exchange (vc|vc)", bare[1])
show("screened direct Wd", Wd)
show("screened exchange K = Wx", K)
show("screened (vv|vv)", Jvv)
show("screened (cc|cc)", Jcc)
print("TWO-LEVEL BSE")
show("A = TDA singlet energy", A)
show("B", B)
show("full singlet energy Omega", omega)
show("TDA error A - Omega", error)
show("leading estimate B^2/(2A)", leading)
show("next term B^4/(8A^3)", B**4 / (8 * A**3), digits=5)
show("full triplet energy", triplet)
print("TREND WITH RADIUS (same gap; closed shell triplet-unstable at the smallest radius)")
for r in (0.15, 0.20, 0.25):
    w = bare_and_screened(r)[2]
    a, b, o = bse(gap, w[1], w[0], w[1])
    print(f"r={r:.2f} nm: B={b:.4f}, Omega={o:.4f}, TDA error={a-o:.4f} eV")
print("EFFECTS LEFT OUT")
show("bare exchange: A", A_bare)
show("bare exchange: B", B_bare)
show("bare exchange: Omega", omega_bare)
show("bare exchange: TDA error", A_bare - omega_bare)
show("self-screened Wx", Wx_self)
show("self-screened: B", B_self)
show("self-screened: Omega", omega_self)
show("self-screened: TDA error", A_self - omega_self)
show("dynamic exchange screening shift", exchange_shift)
show("single-ladder dynamic direct shift", ladder)
show("boson model: exact minus static", boson_repulsion - pol_direct + 0.0, "eV", 6)
show("folding error ratio, host energy doubled", fold_ratio, "", 2)
show("exact two-orbital: mean-field gap", mf_gap)
show("exact two-orbital: singlet energy", omega_exact)
show("exact two-orbital: |Ec| = A - exact", correlation)
show("Huang-Rhys factor", huang_rhys, "", 1)
show("phonon energy", phonon, digits=3)
show("temperature", temperature, "K", 0)
show("lattice relaxation energy", relaxation, digits=3)
show("thermal line width (FWHM)", fwhm, digits=3)
print("finished without a failed check")
```

It prints:

```
INPUTS (rough, SiC-like)
quasiparticle gap D: 2.00 eV
rms radius of s orbital: 0.20 nm
electronic dielectric constant: 6.6
screening parameter mu: 13.0 nm^-1
host plasmon energy: 22.0 eV
INTEGRALS
Gaussian exponent alpha: 0.05251 bohr^-2
bare direct (vv|cc): 5.8631 eV
bare exchange (vc|vc): 1.1726 eV
screened direct Wd: 1.0490 eV
screened exchange K = Wx: 0.3229 eV
screened (vv|vv): 1.3719 eV
screened (cc|cc): 1.0931 eV
TWO-LEVEL BSE
A = TDA singlet energy: 1.5968 eV
B: 0.3229 eV
full singlet energy Omega: 1.5638 eV
TDA error A - Omega: 0.0330 eV
leading estimate B^2/(2A): 0.0327 eV
next term B^4/(8A^3): 0.00033 eV
full triplet energy: 0.8945 eV
TREND WITH RADIUS (same gap; closed shell triplet-unstable at the smallest radius)
r=0.15 nm: B=0.5508, Omega=1.4445, TDA error=0.1015 eV
r=0.20 nm: B=0.3229, Omega=1.5638, TDA error=0.0330 eV
r=0.25 nm: B=0.2200, Omega=1.6313, TDA error=0.0148 eV
EFFECTS LEFT OUT
bare exchange: A: 3.2962 eV
bare exchange: B: 2.0223 eV
bare exchange: Omega: 2.6029 eV
bare exchange: TDA error: 0.6933 eV
self-screened Wx: 0.1962 eV
self-screened: B: 0.4496 eV
self-screened: Omega: 1.5322 eV
self-screened: TDA error: 0.0646 eV
dynamic exchange screening shift: -0.0070 eV
single-ladder dynamic direct shift: -0.0936 eV
boson model: exact minus static: -0.000000 eV
folding error ratio, host energy doubled: 4.00
exact two-orbital: mean-field gap: 1.9256 eV
exact two-orbital: singlet energy: 1.5596 eV
exact two-orbital: |Ec| = A - exact: 0.0372 eV
Huang-Rhys factor: 3.0
phonon energy: 0.040 eV
temperature: 300 K
lattice relaxation energy: 0.120 eV
thermal line width (FWHM): 0.203 eV
finished without a failed check
```
